# Thermal conductivity despite non-unique atomic energies in machine-learned potentials, part 2

Potentials with the same total energy can divide it differently among the atoms. The forces and trajectories are then the same, but the heat flux differs. The question is whether the thermal conductivity $\kappa$ also changes.

Consider $N$ classical atoms in a periodic cell of volume $V$ at temperature $T$, in $d$ dimensions. Atom $i$ has position $\mathbf r_i$, velocity $\mathbf v_i$, mass $m_i$, potential energy $U_i$ and total energy $e_i=m_i|\mathbf v_i|^2/2+U_i$. With $\mathbf r_{ij}=\mathbf r_i-\mathbf r_j$, taken to the nearest image, the heat flux is

$$
\mathbf J=\sum_i e_i\mathbf v_i+\sum_{ij}\mathbf r_{ij}
\left(\frac{\partial U_i}{\partial\mathbf r_j}\cdot\mathbf v_j\right).
$$

Angle brackets denote a stationary equilibrium average, $k_B$ is the Boltzmann constant, and the mean flux is zero. Where energy is the only relevant diffusing quantity, the Green-Kubo formula is

$$
\kappa=\frac{1}{dVk_BT^2}\int_0^\infty C(s)\,ds,\qquad
C(s)=\langle\mathbf J(s)\cdot\mathbf J(0)\rangle .
$$

Stopping the integral at time $t$ gives the ordinary running integral $G(t)$. Its time average is the mean-square form

$$
K(t)=\frac{1}{dVk_BT^2}\int_0^t\left(1-\frac{s}{t}\right)C(s)\,ds ,
$$

which has the same limit $\kappa$ whenever $G$ converges.

Primes mark quantities after the energy is divided differently. If a short-range energy $g_{ik}=-g_{ki}$ is reassigned from atom $k$ to atom $i$, in a sufficiently wide cell, then

$$
\mathbf J'=\mathbf J+\frac{d\mathbf P}{dt},\qquad
\mathbf P=\frac12\sum_{ik}\mathbf r_{ik}g_{ik}.
$$

If $\mathbf P$ has finite variance $\sigma^2=\left\langle|\mathbf P-\langle\mathbf P\rangle|^2\right\rangle$, then

$$
|K'(t)-K(t)|\le4\sqrt{b(t)K(t)}+4b(t),\qquad
b(t)=\frac{\sigma^2}{2dVk_BT^2t}.
$$

The bound vanishes at long times when $K$ tends to a finite $\kappa$, so $\kappa'=\kappa$. The proof needs the finite variance: being a time derivative does not by itself make a change of flux harmless.

## Diffusing species and a germanium-tellurium chain

In this half, $\mathbf J$ is the heat flux summed over the volume $V$, $\mathbf D(t)$ is its time integral, and $K(t)=\langle|\mathbf D|^2\rangle/(2dVk_BT^2t)$ tends to the conductivity $\kappa$ in $d$ dimensions. A local antisymmetric reassignment of energy changes the flux to $\mathbf J+d\mathbf P/dt$. If $\mathbf P$ has finite variance $\sigma^2$, then $K$ changes by at most $4\sqrt{bK}+4b$, with $b=\sigma^2/(2dVk_BT^2t)$, and $\kappa$ is unchanged.

An important exception is a constant energy added to each atom of a chosen species. This changes no force. It adds $c\mathbf J_N$ to the energy flux, where $c$ is the constant and $\mathbf J_N$ is the sum of the velocities of that species. The time integral of $\mathbf J_N$ is the sum of atomic displacements. In a crystal or glass whose atoms vibrate about fixed sites, with the centre of mass at rest, this sum is bounded in mean square and the earlier proof applies. If the species as a whole has a diffusive current relative to the other atoms, the mean square of this sum grows in proportion to time, and the proof fails. Diffusion of single atoms is not enough. In a liquid of identical, unbroken molecules with the centre of mass at rest, each atom wanders without limit while the sum stays bounded.

The physical quantity to keep is then the conductivity at zero particle current. Consider one independent particle current, such as that of mobile atoms in a rigid host. For an isotropic system near equilibrium, the mean current densities obey

$$
\begin{aligned}
\mathbf J_E/V&=L_{EE}\mathbf X_E+L_{EN}\mathbf X_N,\\
\mathbf J_N/V&=L_{EN}\mathbf X_E+L_{NN}\mathbf X_N,
\end{aligned}
$$

where $\mathbf X_E=-\nabla T/T^2$, $\mathbf X_N=-\nabla(\mu/T)$ and $\mu$ is the chemical potential. The coefficients are given by

$$
L_{ab}=\lim_{t\to\infty}\frac{\langle\mathbf D_a\cdot\mathbf D_b\rangle}{2dVk_Bt},
$$

with $\mathbf D_a$ the time integral of current $a$. The two off-diagonal coefficients are equal because the average is symmetric in $a$ and $b$. Setting $\mathbf J_N=0$ gives $\mathbf X_N=-(L_{EN}/L_{NN})\mathbf X_E$. Substitution in the energy current yields

$$
\kappa=\frac{1}{T^2}\left(L_{EE}-\frac{L_{EN}^2}{L_{NN}}\right).
$$

Under $\mathbf J_E'=\mathbf J_E+c\mathbf J_N$, the coefficients become $L_{EE}'=L_{EE}+2cL_{EN}+c^2L_{NN}$ and $L_{EN}'=L_{EN}+cL_{NN}$. The term to be subtracted is

$$
\frac{(L_{EN}+cL_{NN})^2}{L_{NN}}
=\frac{L_{EN}^2}{L_{NN}}+2cL_{EN}+c^2L_{NN}.
$$

The terms containing $c$ cancel those in $L_{EE}'$, so $\kappa$ is unchanged although $L_{EE}$ is not. Adding $d\mathbf P/dt$ as well does no harm. Its contribution to $\langle\mathbf D_E\cdot\mathbf D_N\rangle$ is at most $2\sigma\sqrt{\langle|\mathbf D_N|^2\rangle}$, which grows as $t^{1/2}$ and disappears after division by $t$.

A simple gas shows the size of the effect. Let independent atoms move in one dimension through a rigid host that reverses their velocities but preserves their speeds. Take unit density, mass and thermal energy, and let the velocity correlation decay at unit rate. The coefficients, in these reduced units, are the Gaussian averages of $v^2(v^2/2+c)^2$, $v^2(v^2/2+c)$ and $v^2$. Since $\langle v^2\rangle=1$, $\langle v^4\rangle=3$ and $\langle v^6\rangle=15$,

$$
L_{EE}=\frac{15}{4}+3c+c^2,\qquad
L_{EN}=\frac32+c,\qquad L_{NN}=1.
$$

A shift of 0.1 eV at 900 K is $c=1.289$ thermal energies. It raises $L_{EE}$ from 3.75 to 9.28, while $L_{EE}-L_{EN}^2/L_{NN}$ remains 1.50. Using the bare energy coefficient as a conductivity would therefore make the answer depend on an energy zero.

To test a reassignment of bond energy, for which $\mathbf P$ has finite variance, consider a ring of alternating Ge and Te atoms. Bond $b$ joins atom $b$ to atom $b+1$. It has length $a_b$, spring constant $k_b$ and stretch $s_b$. Even-numbered atoms are Ge, and even-numbered bonds are short. The motion is

$$
\frac{ds_b}{dt}=v_{b+1}-v_b,\qquad
m_i\frac{dv_i}{dt}=k_is_i-k_{i-1}s_{i-1}.
$$

A purely harmonic chain would carry heat without resistance. Scattering is represented by reversing each velocity at random times, at a mean rate $\gamma$. A reversal conserves the energy of the atom and transfers none to its neighbours. It does not conserve momentum, so the ring as a whole drifts and its atoms have no fixed sites. The example therefore tests the division of bond energy, not the addition of a constant to each atom of a species.

Bond energy $\phi_b=k_bs_b^2/2$ is divided so that Ge receives the fraction $1/2+\lambda$ and Te receives $1/2-\lambda$. The left atom of bond $b$ then receives $w_b=1/2+\lambda(-1)^b$. To leading order in small displacements, the distances in the flux are fixed at $a_b$ and the energy carried by atomic displacement is omitted. The two transfer terms of each bond give

$$
J=-\sum_b a_bk_bs_b\left[w_bv_{b+1}+(1-w_b)v_b\right].
$$

Changing the partition from equal sharing to $\lambda$ adds

$$
-\lambda\sum_b(-1)^ba_bk_bs_b(v_{b+1}-v_b)
=\frac{dP}{dt},\qquad
P=-\lambda\sum_b(-1)^ba_b\phi_b .
$$

The velocity reversals do not change $P$, because it depends only on the stretches. A harmonic stretch has no strict upper limit, so this $P$ is not bounded in value. Its variance is finite, which is all the proof requires.

The example uses rough round values: bonds of 0.28 and 0.32 nm, springs of 24 and 12 N/m, $\gamma=1$ ps$^{-1}$, 300 K and a cross-section $A=0.09$ nm$^2$ per chain. The masses are 72.63 u for Ge and 127.60 u for Te. The ring has 32 atoms and length $L=9.60$ nm, so $V=LA$. The equilibrium average takes all stretches as independent Gaussian variables. Their sum stays fixed during a run but varies between runs, corresponding to zero mean tension.

The flux correlation can be computed without random sampling. Collect the stretches and velocities in a vector $y$, with $dy/dt=By$ between reversals, and write $J=y^{\mathsf T}A_Jy$ with a symmetric matrix $A_J$. Let $A_t$ be the matrix of the mean later flux for a given initial $y$. The motion changes it at the rate $B^{\mathsf T}A_t+A_tB$. In addition, reversals make the stretch-velocity elements decay at rate $2\gamma$, since one reversal changes the sign of the product. Elements joining two different velocities decay at $4\gamma$, since either velocity may reverse. The remaining elements are not damped directly.

If $M$ is the diagonal covariance matrix of $y$, the Gaussian average of four variables gives

$$
C(t)=2\,\mathrm{tr}(A_tMA_JM).
$$

Of the three pairings of four Gaussian variables, two give equal traces. The third is a product of means and vanishes because the mean flux is zero. The infinite time integral was obtained by solving the linear equations for $\int_0^\infty e^{-\epsilon t}A_t\,dt$, with $\epsilon=10^{-6}$ ps$^{-1}$. Finite-time values follow from integrating the same equations in time. With a step of 0.004 ps and the trapezoid rule for the time integrals, the values for $\lambda=2$ come out too high by about $10^{-4}$ W/(m K), so the gaps and running integrals quoted below are those in the limit of zero step.

A chain of equal atoms fixes the scale analytically. For equal sharing, $J=-(ak/2)\sum_bs_b(v_b+v_{b+1})$. The derivative of the stretches contributes $\sum_b(v_{b+1}^2-v_b^2)=0$ to the sum. The derivative of the velocities contributes $(k/m)\sum_bs_b(s_{b+1}-s_{b-1})=0$. Both vanish on a ring, so reversals alone damp the flux, at rate $2\gamma$. Its initial variance is

$$
\langle J^2\rangle=\frac{a^2k^2}{4}N\frac{k_BT}{k}\frac{2k_BT}{m}
=\frac{Na^2k(k_BT)^2}{2m}.
$$

Division by $2\gamma$ and by $NaAk_BT^2$ gives

$$
\kappa=\frac{k_Bka}{4\gamma mA}.
$$

For $m=100$ u, $k=16$ N/m and $a=0.3$ nm, with $\gamma$ and $A$ as above, this is 1.109 W/(m K). The temperature cancels because the model is classical and harmonic and its scattering rate is fixed.

For the Ge-Te ring, the long-time conductivity is 0.791 W/(m K) with equal sharing, with all bond energy on Ge ($\lambda=1/2$), and with the extreme choice $\lambda=2$. The relative spread of the three computed values is about $10^{-7}$. The agreement is not caused by a small change of flux: for $\lambda=2$, the equilibrium variance of the flux is 14.8 times that for equal sharing. These conductivities use the average described above, in which the total stretch varies between runs. Holding the total stretch at zero lowers the value to about 0.72 W/(m K) for 32 atoms and 0.76 W/(m K) for 64. This is a finite-size effect: the shortfall from 0.791 W/(m K) halves when the ring is doubled.

The finite-time effect can be estimated directly. Each $\phi_b$ has variance $(k_BT)^2/2$, so for $\lambda=2$

$$
\frac{\sigma^2}{(k_BT)^2}
=\frac{2^2}{2}\,16\,(0.28^2+0.32^2)\ \mathrm{nm}^2
=5.79\ \mathrm{nm}^2 .
$$

With $k_BT=0.02585$ eV this gives $\sigma=0.062$ eV nm. At 20 ps, $b$ is then 0.00231 W/(m K). Equal sharing gives $K=0.7721$ W/(m K), and the bound is

$$
4\sqrt{0.00231\times0.7721}+4\times0.00231
\simeq0.178\ \mathrm{W/(m\,K)}.
$$

The computed difference is much smaller. At 1, 5 and 20 ps, equal sharing gives 0.466, 0.716 and 0.772 W/(m K), while $\lambda=2$ gives 0.537, 0.730 and 0.776 W/(m K). Before rounding, the gaps are 0.0711, 0.0143 and 0.0036 W/(m K). Their products with time are 0.0711, 0.0713 and 0.0713 W ps/(m K), so the gap falls as $1/t$ to within half a percent over this range. Both values of $K$ are still below the final conductivity at 20 ps because of the factor $1-s/t$ in the time average. The ordinary running integrals have by then both reached 0.7909 W/(m K).

A calculation with heat baths gives the conductivity without choosing atomic energies. An open chain of 60 atoms was coupled at its ends to baths at 310 and 290 K, each with a friction rate of 2 ps$^{-1}$. Its steady covariance matrix was found from linear equations. In a steady state $\langle s_b^2\rangle$ is constant, so $\langle s_bv_{b+1}\rangle=\langle s_bv_b\rangle$. The mean bond current is therefore $-k_b\langle s_bv_{b+1}\rangle$ for any $w_b$. Dividing it by the cross-section and by the temperature gradient of the Ge atoms in the middle third gives 0.791 W/(m K), in agreement with the Green-Kubo value.

These numbers describe the model, not a prediction for GeTe. The lattice conductivity of crystalline GeTe is roughly a few W/(m K), so the model value is on the low side. Its separate chains and single scattering rate replace a three-dimensional crystal with many phonon lifetimes. Crystalline GeTe also conducts electricity. For a rough conductivity of $3\times10^5$ S/m, the Wiedemann-Franz estimate for degenerate carriers with elastic scattering is

$$
\kappa_e=\frac{\pi^2}{3}\left(\frac{k_B}{e}\right)^2\sigma_eT
\simeq2.2\ \mathrm{W/(m\,K)}
$$

at 300 K. Here $\sigma_e$ is the electrical conductivity and $e$ the elementary charge. Adding this to the lattice value would raise the total from 0.79 to about 3.0 W/(m K). The electronic part is proportional to $\sigma_e$, which depends strongly on the carrier density: $5\times10^5$ to $8\times10^5$ S/m would give 3.7 to 5.9 W/(m K). Molecular dynamics of the nuclei omits this contribution, however its atomic energies are divided.

The other omissions can be sized for the same parameters. The highest phonon energy is 0.55 of the thermal energy, and quantum statistics lowers the heat capacity of that mode by 2.5 percent. The root-mean-square thermal strain, $\sqrt{k_BT/k_b}/a_b$, is 4.7 percent for the short bond and 5.8 percent for the long one, which indicates the scale of the changes in bond length neglected in the flux. It does not measure the drift of the whole ring, whose energy transport is also omitted. The long-wave sound speed is 2.94 nm/ps. Reversals damp the mean velocity in a wave at the rate $2\gamma$, and so its kinetic energy at $4\gamma$. Since only about half of the wave's energy is kinetic, the wave keeps its energy for about $1/(2\gamma)$ before the reversals scatter it into other motion. The total energy is conserved. The resulting mean free path is 1.47 nm, well below the 9.60 nm ring. This estimate applies to waves that oscillate, as the sound waves on this ring do. In a longer chain, waves longer than about 18 nm would be overdamped.

In the melt, the assumption of fixed sites fails quickly. With a rough diffusion coefficient of $4\times10^{-9}$ m$^2$/s, an atom moves one mean bond length of 0.30 nm in about $(0.30\ \mathrm{nm})^2/(6\times4\times10^{-9}\ \mathrm{m^2/s})=3.8$ ps. In a melt without lasting molecules, Ge and Te are also expected to diffuse collectively relative to each other. Species constants then produce a growing summed displacement rather than a bounded $\mathbf P$, and the particle-current correction is needed. For several independent particle currents, let $\mathsf L$ be their coefficient matrix and $\boldsymbol\ell$ the vector of their couplings to energy. The invariant combination is $L_{EE}-\boldsymbol\ell^{\mathsf T}\mathsf L^{-1}\boldsymbol\ell$. Shifts collected in a vector $\mathbf c$ change $\boldsymbol\ell$ to $\boldsymbol\ell+\mathsf L\mathbf c$, and both terms gain $2\mathbf c^{\mathsf T}\boldsymbol\ell+\mathbf c^{\mathsf T}\mathsf L\mathbf c$, which cancels in their difference. In a binary melt with zero total momentum, one such current remains.

The result compares different divisions of the same total energy. Two independently trained potentials generally differ in their total energies and forces too, and their conductivities may then differ for physical reasons within the two models. Nor does equality of the long-time limits imply equal statistical noise in a short simulation.
